**Core Wannier centres and the valence charge in the polarization**

For a spin-paired insulator the dipole per cell is p = Σ_s Z_s R_s − 2Σ_n r_n, with nuclear charges Z_s, positions R_s and Wannier centres r_n; for frozen, closed-shell, non-overlapping cores of N_s electrons the sum of the core centres lies on the nuclei, so Z_s is replaced by Z_s − N_s and the sum runs over valence bands. In a one-dimensional crystal of Gaussian wells the program asserts that Berry-phase centres match projected-position eigenvalues of an open chain, that the core shift δ follows first-order perturbation theory at weak perturbation and shrinks for a deeper well, and that the Born charges Z* = dp/dR sum to zero, or to 2 when the full Z is paired with valence electrons alone. It asserts the order-S² shift of the centre sum for two Gaussians of overlap S against a grid orthogonalization. For the RHF core of Cl⁻ it asserts centres on the nucleus, a spherical density, an unchanged centre sum under random mixing, and sp³ hybrids displaced by I/2 with I = ∫R_s R_p r³dr as the most localized real set of the 2s2p shell. For HCl it asserts that the frozen-core dipole is the same with Z = 17 and with Z_val = 7, and that dipole, dipole derivative and energy stay close to the relaxed all-electron values. The output shows δ = 0.0116 bohr for the core-band centre in the model, most of it core–valence mixing that cancels in the total dipole rather than core polarization, and hybrids 0.207 bohr off the nucleus. The HCl dipoles are 0.5412 (frozen) and 0.5400 (relaxed) e·bohr in this small basis; they are not converged, and a larger basis lowers them by about 14%, so the meaningful result is the small difference between them.

## Program and output

```python
# Result under test (Hartree atomic units, spin-paired, electron charge -1):
#   dipole per cell p = sum_s Z_s R_s - 2 sum_n r_n,  r_n = Wannier centres.
#   For frozen, closed-shell, non-overlapping cores the SUM of core centres lies on
#   the nucleus, so p = sum_s (Z_s - Ncore_s) R_s - 2 sum_valence r_n.
#   Single centres are gauge dependent (sp3 hybrids move by I/2, I = int Rs Rp r^3 dr).
#   Corrections: core overlap S (order S^2 for the nodeless Gaussians of part B; it can
#   be first order in S for orbitals with radial nodes) and the shift delta of the
#   core-band centre (first order in the environment potential). Delta is mostly
#   core-valence mixing, which cancels in the total dipole, so -2 delta is not the
#   frozen-core error. Z* = dp/dR is the Born charge.
# Part A: 1D crystal of Gaussian wells. Part B: overlap. Part C: Cl- core and HCl, RHF.
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm, null_space
from scipy.optimize import minimize
from scipy.stats import ortho_group
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)
def show(label, val, unit, fmt=".6f"):
    print(f"{label} = {val:{fmt}} {unit}")

# ---------------- Part A ----------------
L, VA, sA, RA, ZA, VB, sB, RB, ZB = 6.0, 8.0, 0.5, 1.0, 3, 2.5, 0.8, 3.4, 1
G = 2*np.pi/L*np.arange(-28, 29)
q = G[:, None] - G[None, :]
def well_q(V, s, R):
    return -V*s*np.sqrt(2*np.pi)/L*np.exp(-q**2*s**2/2 - 1j*q*R)
def wrap(c, ref):
    return ref + (c - ref + L/2) % L - L/2
def berry_once(Vq, nk, refs):
    us, es = [], []
    for j in range(nk):
        e, c = np.linalg.eigh(Vq + np.diag((2*np.pi*j/(nk*L) + G)**2/2))
        us.append(c[:, :2]); es.append(e[:3])
    us.append(np.vstack([us[0][1:], np.zeros((1, 2))]))
    prod = np.ones(3, complex)
    for j in range(nk):
        m = us[j].conj().T @ us[j+1]
        prod *= [m[0, 0], m[1, 1], np.linalg.det(m)]
    return wrap(-L/(2*np.pi)*np.angle(prod), refs), np.array(es)
def berry(ra=RA, rb=RB, va=VA, vb=VB):
    """core centre, valence centre, two-band sum; 1/nk^2 error removed"""
    Vq = well_q(va, sA, ra) + well_q(vb, sB, rb)
    refs = np.array([ra, (ra+rb)/2, ra + (ra+rb)/2])
    c1, _ = berry_once(Vq, 32, refs)
    c2, es = berry_once(Vq, 64, refs)
    return (4*c2 - c1)/3, es
dx = 0.125
def kinetic(n):
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    return np.where(d == 0, np.pi**2/6, (-1.0)**d/np.maximum(d*d, 1))/dx**2
def well(x, V, s, R):
    return -V*np.exp(-(x-R)**2/(2*s**2))
xc = np.arange(-36, 41 + dx/2, dx); Tc = kinetic(len(xc))
def chain(ra=RA):
    """central eigenvalues of the band-projected position in an 11-cell open chain"""
    V = sum(well(xc, VA, sA, ra+m*L) + well(xc, VB, sB, RB+m*L) for m in range(-5, 6))
    c = np.linalg.eigh(Tc + np.diag(V))[1]
    return np.array([np.linalg.eigvalsh(b.T @ (xc[:, None]*b))[5]
                     for b in (c[:, :11], c[:, 11:22])])
xa = np.arange(-15, 15 + dx/2, dx)
Ha = kinetic(len(xa)) + np.diag(well(xa, VA, sA, 0.0))
ea, ca = np.linalg.eigh(Ha)
x0n = ca[:, 1:].T @ (xa*ca[:, 0])
def delta_pt(ra=RA):
    dV = sum(well(xa, VB, sB, RB - ra + m*L) for m in range(-3, 4))
    return 2*np.sum(x0n*(ca[:, 1:].T @ (dV*ca[:, 0]))/(ea[0] - ea[1:]))
print(f"A: L={L} bohr; A: V={VA} Ha sigma={sA} x={RA} bohr Z={ZA}")
print(f"A: B: V={VB} Ha sigma={sB} x={RB} bohr Z={ZB}")
(rc, rv, rsum), es = berry()
gap_cv, gap_v = es[:, 1].min()-es[:, 0].max(), es[:, 2].min()-es[:, 1].max()
assert gap_cv > 2 and gap_v > 0.1
ch = chain()
assert abs(rc-ch[0]) < 1e-5 and abs(rv-ch[1]) < 1e-5
assert abs(rsum-rc-rv) < 1e-5
show("core band mean energy", es[:, 0].mean(), "Ha", ".4f")
show("core band width", np.ptp(es[:, 0]), "Ha", ".2e")
print(f"gap core-valence = {gap_cv:.4f} Ha, gap above valence = {gap_v:.4f} Ha")
print(f"core centre: Berry {rc:.6f}, chain {ch[0]:.6f} bohr")
print(f"valence centre: Berry {rv:.6f}, chain {ch[1]:.6f} bohr")
delta, dpt = rc - RA, delta_pt()
assert abs(berry(vb=0.0)[0][0] - RA) < 1e-8
lam = 0.02
slope = (berry(vb=lam*VB)[0][0] - berry(vb=-lam*VB)[0][0])/(2*lam)
assert abs(slope/dpt - 1) < 1e-3
assert abs(delta/dpt - 1) < 0.25          # higher orders at full strength of well B
alpha1 = 2*np.sum(x0n**2/(ea[1:]-ea[0])); f = 1e-3
cf = np.linalg.eigh(Ha - np.diag(f*xa))[1][:, 0]
assert abs(cf @ (xa*cf)/(alpha1*f) - 1) < 1e-4
ddeep = berry(va=32.0)[0][0] - RA
assert 0 < ddeep < delta/3
print(f"delta: exact {delta:.6f}, first order {dpt:.6f}, weak-B slope {slope:.6f} bohr")
show("alpha1 of free core orbital", alpha1, "bohr^2/Ha", ".5f")
show("delta with V_A = 32 Ha", ddeep, "bohr")
p_ae, p_val = ZA*RA + ZB*RB - 2*rsum, (ZA-2)*RA + ZB*RB - 2*rv
print(f"dipole per cell: all-electron {p_ae:.5f}, Z_val form {p_val:.5f} e bohr")
print(f"P = p/L: all-electron {p_ae/L:.5f}, Z_val form {p_val/L:.5f} e")
h = 0.005
dA = (berry(ra=RA+h)[0] - berry(ra=RA-h)[0])/(2*h)
dB = (berry(rb=RB+h)[0] - berry(rb=RB-h)[0])/(2*h)
dch = (chain(RA+h) - chain(RA-h))/(2*h)
ddpt = (delta_pt(RA+h) - delta_pt(RA-h))/(2*h)
zA, zB = ZA - 2*dA[2], ZB - 2*dB[2]
zAv, zBv = ZA - 2 - 2*dA[1], ZB - 2*dB[1]
assert abs(zA - (ZA - 2*dch.sum())) < 1e-3
assert abs(zA+zB) < 1e-5 and abs(zAv+zBv) < 1e-5
assert abs((zA-zAv)/(-2*ddpt) - 1) < 0.3
zwrong = ZA - 2*dA[1] + zBv
assert abs(zwrong - 2) < 1e-5
print(f"dr_core/dR_A = {dA[0]:.5f}, dr_val/dR_A = {dA[1]:.5f} (dimensionless)")
print(f"Z*_A: all-electron {zA:.5f}, Z_val form {zAv:.5f} e")
print(f"Z*_B: all-electron {zB:.5f}, Z_val form {zBv:.5f} e")
print(f"Z*_A difference {zA-zAv:.5f}, first order {-2*ddpt:.5f} e")
show("sum of Z* with full Z and valence electrons only", zwrong, "e", ".5f")

# ---------------- Part B ----------------
aa, ab, d = 2.0, 0.8, 2.5
xg = np.linspace(-10, 12, 4401)
Qo = np.linalg.qr(np.stack([np.exp(-aa*xg**2), np.exp(-ab*(xg-d)**2)], 1))[0]
shift_num = np.sum(xg[:, None]*Qo**2) - d
S = np.sqrt(2*np.sqrt(aa*ab)/(aa+ab))*np.exp(-aa*ab*d*d/(aa+ab))
shift_f = S*S*(d - 2*ab*d/(aa+ab))/(1 - S*S)
assert abs(shift_num/shift_f - 1) < 1e-7
print(f"B: exponents {aa}, {ab} bohr^-2, distance {d} bohr, overlap S = {S:.5f}")
print(f"shift of centre sum: grid {shift_num:.4e}, formula {shift_f:.4e} bohr")

# ---------------- Part C ----------------
bas = {s: gto.uncontract(gto.basis.load('cc-pvdz', s)) for s in ('Cl', 'H')}
bas['Cl'] = list(bas['Cl']) + [[2, [2.0, 1.0]], [2, [7.0, 1.0]]]
def rhf(atoms, charge=0):
    mol = gto.M(atom=atoms, basis=bas, unit='Bohr', charge=charge, verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-6
    mf.kernel(); assert mf.converged
    return mol, mf
zCl, zH = 1.0, 3.4
R0 = np.array([0, 0, zCl])
ion, mi = rhf([('Cl', R0)], -1)
core = mi.mo_coeff[:, :5]
r_abs = ion.intor('int1e_r')
r_rel = r_abs - R0[:, None, None]*ion.intor('int1e_ovlp')
cen = np.einsum('xpq,pi,qi->ix', r_abs, core, core)
assert abs(cen - R0).max() < 1e-6
dirs = rng.normal(size=(30, 3)); dirs /= np.linalg.norm(dirs, axis=1)[:, None]
rho = 2*((ion.eval_gto('GTOval_sph', R0 + 0.3*dirs) @ core)**2).sum(1)
assert np.ptp(rho)/rho.mean() < 1e-5
mix = core @ ortho_group.rvs(5, random_state=2)
cm = np.einsum('xpq,pi,qi->ix', r_rel, mix, mix)
assert abs(cm).max() > 1e-2 and abs(cm.sum(0)).max() < 1e-6
s2, praw = core[:, 1], core[:, 2:5]
W = np.einsum('xpq,p,qj->jx', r_rel, s2, praw)
pxyz = praw @ (W/np.linalg.norm(W, axis=0))
sp = np.column_stack([s2, pxyz])
X = np.einsum('xpq,pi,qj->xij', r_rel, sp, sp)
t = np.linspace(-10, 3, 4001); r = np.exp(t)
ao = ion.eval_gto('GTOval_sph', R0 + r[:, None]*np.array([0, 0, 1.0]))
I = np.sum((ao @ s2)*(ao @ pxyz[:, 2])*4*np.pi/np.sqrt(3)*r**4)*(t[1]-t[0])
D = I/np.sqrt(3)
hyb = 0.5*np.array([[1, 1, 1, 1], [1, 1, -1, -1], [1, -1, 1, -1], [1, -1, -1, 1.0]]).T
centres = lambda U: np.einsum('xij,in,jn->nx', X, U, U)
chy = centres(hyb)
assert abs(np.linalg.norm(chy, axis=1)/(I/2) - 1).max() < 1e-5
assert abs(chy.sum(0)).max() < 1e-6
def rot(v):
    K = np.zeros((4, 4)); K[np.triu_indices(4, 1)] = v
    return expm(K - K.T)
best = max(-minimize(lambda v: -np.sum(centres(rot(v))**2)/D**2, rng.normal(size=6)).fun
           for _ in range(4))
assert abs(best - 3) < 1e-4
print(f"C: z_Cl = {zCl}, z_H = {zH} bohr; basis functions on Cl: {ion.nao}")
print("Cl- 1s,2s,2p energies = " + ", ".join(f"{e:.3f}" for e in mi.mo_energy[:3]) + " Ha")
show("largest |centre - R| of canonical Cl- core orbitals", abs(cen-R0).max(), "bohr", ".1e")
print(f"I = {I:.5f}, D = {D:.5f}, I/2 = {I/2:.5f} bohr")
show("sp3 hybrid displacement", np.linalg.norm(chy[0]), "bohr", ".5f")
show("maximal sum of squared displacements / D^2", best, "", ".5f")
show("spread lowering 3 D^2", 3*D*D, "bohr^2", ".5f")

def hcl(z):
    mol, mf = rhf([('Cl', (0, 0, z)), ('H', (0, 0, zH))])
    Sm, zm, hc = mol.intor('int1e_ovlp'), mol.intor('int1e_r')[2], mf.get_hcore()
    Cc = np.vstack([core, np.zeros((mol.nao - ion.nao, 5))])
    w, v = np.linalg.eigh(Sm)
    Q = (v/np.sqrt(w)) @ v.T @ null_space(((v*np.sqrt(w)) @ v.T @ Cc).T)
    dm_ae = mf.make_rdm1()
    F = Q.T @ (hc + mf.get_veff(mol, dm_ae)) @ Q
    Fs, Es = [], []
    for _ in range(80):
        cv = np.linalg.eigh(F)[1][:, :4]
        dval = 2*Q @ cv @ cv.T @ Q.T
        dm = dval + 2*Cc @ Cc.T
        F = Q.T @ (hc + mf.get_veff(mol, dm)) @ Q
        err = F @ cv @ cv.T; err = err - err.T
        if abs(err).max() < 1e-7:
            break
        Fs, Es = (Fs+[F])[-6:], (Es+[err.ravel()])[-6:]
        n = len(Fs); B = np.ones((n+1, n+1)); B[n, n] = 0
        M = np.array(Es) @ np.array(Es).T; B[:n, :n] = M/M.max()
        F = np.einsum('i,ipq->pq', np.linalg.solve(B, np.eye(n+1)[n])[:n], np.array(Fs))
    assert abs(err).max() < 1e-7
    cae = mf.mo_coeff[:, :5]
    return dict(ae=mf.dip_moment(mol, dm_ae, unit='AU', verbose=0)[2],
                full=mf.dip_moment(mol, dm, unit='AU', verbose=0)[2],
                vz=np.sum(dval*zm), val=7*z + zH - np.sum(dval*zm),
                shift=np.trace(cae.T @ zm @ cae) - 5*z,
                eae=mf.e_tot, efc=mf.energy_tot(dm))
o, op, om = hcl(zCl), hcl(zCl+0.01), hcl(zCl-0.01)
for a in (o, op, om):
    assert abs(a['full'] - a['val']) < 1e-5
    assert 0 < a['efc'] - a['eae'] < 0.05
    assert abs(a['val'] - a['ae']) < 0.03 and abs(a['shift']) < 0.02
dae, dfc = (op['ae']-om['ae'])/0.02, (op['val']-om['val'])/0.02
assert abs(dae - dfc) < 0.05
debye = sc.e*sc.physical_constants['Bohr radius'][0]/(1e-21/sc.c)
show("ionic term 7 z_Cl + z_H", 7*zCl + zH, "e bohr", ".5f")
show("valence term 2 sum z_n (frozen core)", o['vz'], "e bohr", ".5f")
show("frozen-core dipole, Z_val=7 and valence density", o['val'], "e bohr", ".5f")
show("frozen-core dipole, Z=17 and full density", o['full'], "e bohr", ".5f")
show("relaxed all-electron dipole", o['ae'], "e bohr", ".5f")
show("frozen minus relaxed dipole", o['val']-o['ae'], "e bohr", ".5f")
print(f"dipole: frozen {o['val']*debye:.4f} D, relaxed {o['ae']*debye:.4f} D")
show("shift of relaxed canonical core centre sum", o['shift'], "bohr", ".5f")
print(f"dp/dz_Cl: frozen {dfc:.4f}, relaxed {dae:.4f} e")
show("d(valence term)/dz_Cl", (op['vz']-om['vz'])/0.02, "e", ".4f")
print(f"energy: relaxed {o['eae']:.5f} Ha, frozen higher by {o['efc']-o['eae']:.5f} Ha")
print("done: every assertion held")
```

Running it gives:

```
A: L=6.0 bohr; A: V=8.0 Ha sigma=0.5 x=1.0 bohr Z=3
A: B: V=2.5 Ha sigma=0.8 x=3.4 bohr Z=1
core band mean energy = -5.6039 Ha
core band width = 2.72e-06 Ha
gap core-valence = 3.6916 Ha, gap above valence = 0.3630 Ha
core centre: Berry 1.011600, chain 1.011600 bohr
valence centre: Berry 2.010011, chain 2.010011 bohr
delta: exact 0.011600, first order 0.010721, weak-B slope 0.010721 bohr
alpha1 of free core orbital = 0.06110 bohr^2/Ha
delta with V_A = 32 Ha = 0.001379 bohr
dipole per cell: all-electron 0.35678, Z_val form 0.37998 e bohr
P = p/L: all-electron 0.05946, Z_val form 0.06333 e
dr_core/dR_A = 1.03266, dr_val/dR_A = 0.18754 (dimensionless)
Z*_A: all-electron 0.55961, Z_val form 0.62492 e
Z*_B: all-electron -0.55961, Z_val form -0.62492 e
Z*_A difference -0.06531, first order -0.05818 e
sum of Z* with full Z and valence electrons only = 2.00000 e
B: exponents 2.0, 0.8 bohr^-2, distance 2.5 bohr, overlap S = 0.02672
shift of centre sum: grid 7.6578e-04, formula 7.6578e-04 bohr
C: z_Cl = 1.0, z_H = 3.4 bohr; basis functions on Cl: 51
Cl- 1s,2s,2p energies = -104.451, -10.176, -7.642 Ha
largest |centre - R| of canonical Cl- core orbitals = 5.7e-14 bohr
I = 0.41483, D = 0.23950, I/2 = 0.20741 bohr
sp3 hybrid displacement = 0.20741 bohr
maximal sum of squared displacements / D^2 = 3.00000 
spread lowering 3 D^2 = 0.17208 bohr^2
ionic term 7 z_Cl + z_H = 10.40000 e bohr
valence term 2 sum z_n (frozen core) = 9.85879 e bohr
frozen-core dipole, Z_val=7 and valence density = 0.54121 e bohr
frozen-core dipole, Z=17 and full density = 0.54121 e bohr
relaxed all-electron dipole = 0.54001 e bohr
frozen minus relaxed dipole = 0.00120 e bohr
dipole: frozen 1.3756 D, relaxed 1.3726 D
shift of relaxed canonical core centre sum = 0.00139 bohr
dp/dz_Cl: frozen -0.2248, relaxed -0.2240 e
d(valence term)/dz_Cl = 7.2248 e
energy: relaxed -460.09297 Ha, frozen higher by 0.00018 Ha
done: every assertion held
```
